# Strong-inversion surface potential of p-type 4H-SiC

## The problem

The channel of an inversion-type n-channel silicon-carbide MOSFET forms at the surface of a p-type region. A positive gate voltage bends the bands there downward until electrons gather at the oxide. The amount of bending needed is set by the bulk of the semiconductor.

Take uniformly doped p-type 4H-SiC at $T=300$ K with acceptor density $N_A=10^{17}\ \mathrm{cm^{-3}}$, all acceptors ionized, and intrinsic density $n_i=10^{-8}\ \mathrm{cm^{-3}}$. The semiconductor is in equilibrium, with one flat Fermi level. The surface potential $\psi_s$ is the electrostatic potential at the surface minus that in the neutral bulk, so downward bending is positive. Strong inversion is defined by the usual convention: the electron density at the surface equals the hole density in the bulk.

(a) Find $\psi_s$ at strong inversion.

(b) Find the surface field, the depletion width and the electron sheet density at that point, for relative permittivity 10. How much more bending makes the electron charge equal to the depletion charge?

(c) Estimate how far degeneracy and quantum confinement move the answer to (a), and judge whether breakdown, tunnelling or a lack of electrons spoils it.

For (c) use these rough values: three conduction valleys with masses 0.58 and 0.31 $m_e$ in the surface plane and 0.33 $m_e$ along its normal, as on the (0001) face; hole density-of-states mass 1.0 $m_e$; breakdown field 3 MV/cm; electron and hole lifetimes 1 µs each.

## Hints

1. Neutrality and the product $n_0p_0=n_i^2$ fix both bulk densities. The minority density is absurdly small, but its logarithm is not.
2. With a flat Fermi level, the electron density follows the potential through a Boltzmann factor.
3. For (b), multiply Poisson's equation by the potential gradient and integrate from the bulk. Insert the strong-inversion condition before dropping any terms.
4. For confinement, compare sheet densities. A wave function that vanishes at the oxide has no useful density at the surface point itself.

## Solution

### (a) The surface potential

Let $p_0$ and $n_0$ be the bulk hole and electron densities. Neutrality and equilibrium require

$$p_0-n_0=N_A,\qquad n_0p_0=n_i^2 .$$

The second equation is satisfied by writing $p_0=n_ie^{\phi_F/V_T}$ and $n_0=n_ie^{-\phi_F/V_T}$, with $V_T=k_BT/q$ and $q>0$ the elementary charge. This defines the bulk Fermi potential $\phi_F$. The first equation becomes

$$2n_i\sinh\frac{\phi_F}{V_T}=N_A
\quad\Rightarrow\quad
\phi_F=V_T\,\mathrm{arsinh}\frac{N_A}{2n_i}.$$

Since $\mathrm{arsinh}\,x=\ln(x+\sqrt{x^2+1})\to\ln 2x$ for large $x$,

$$\phi_F\simeq V_T\ln\frac{N_A}{n_i}\qquad(N_A\gg n_i).$$

Here $p_0$ exceeds $N_A$ by a fraction $(n_i/N_A)^2=10^{-50}$, so the approximation costs nothing. In the opposite limit, $N_A\ll n_i$, the potential $\phi_F$ tends to zero: the material is nearly intrinsic and inversion loses its meaning.

An electron has charge $-q$, so a potential $\psi_s$ lowers its energy by $q\psi_s$. With Boltzmann statistics its surface density is

$$n_s=n_0e^{\psi_s/V_T}.$$

Setting $n_s=p_0$ gives

$$\psi_s=V_T\ln\frac{p_0}{n_0}=V_T\ln e^{2\phi_F/V_T}=2\phi_F .$$

The factor 2 has a simple reading. The first $\phi_F$ brings the surface to the intrinsic condition $n=p=n_i$; the second raises the electrons from $n_i$ to $p_0$.

The thermal voltage is $V_T=0.025852$ V, and $\ln(10^{17}/10^{-8})=25\ln10=57.5646$. Therefore

$$\phi_F=0.025852\times57.5646=1.488\ \mathrm{V},\qquad
\boxed{\psi_s=2\phi_F=2.98\ \mathrm{V}} .$$

The bulk electron density is $n_0=n_i^2/N_A=10^{-33}\ \mathrm{cm^{-3}}$. No device contains even one such electron on average. The number is a statistical mean that records the position of the Fermi level, and in that role it is meaningful.

The third digit depends on $n_i$. Doubling $n_i$ lowers $\psi_s$ by $2V_T\ln2=35.8$ mV. Further digits are kept below only to compare calculations within the model.

### (b) Field, width and charge

Let $x$ run from the surface into the semiconductor, and put $u=\psi/V_T$. The charge density is

$$\rho=q(p_0e^{-u}-n_0e^u-N_A),\qquad N_A=p_0-n_0 .$$

Poisson's equation $\psi''=-\rho/\varepsilon$ then reads

$$\psi''=\frac q\varepsilon\left[p_0(1-e^{-u})+n_0(e^u-1)\right].$$

Multiply by $\psi'$. The left side is the derivative of $\psi'^2/2$. Integrate from the bulk, where $\psi=\psi'=0$, using $d\psi=V_Tdu$. With the field $F=-\psi'$,

$$F^2=\frac{2qV_T}{\varepsilon}\left[p_0(e^{-u}+u-1)+n_0(e^u-u-1)\right].$$

At strong inversion $n_0e^{u}=p_0$ and $p_0e^{-u}=n_0$. The bracket becomes

$$n_0+p_0u-p_0+p_0-n_0u-n_0=(p_0-n_0)u=N_Au .$$

The constants cancel, leaving

$$F_s=\sqrt{\frac{2qN_A\psi_s}{\varepsilon}} .$$

This is the field of the abrupt depletion model, although electrons are now present. In SI units,

$$F_s=\sqrt{\frac{2(1.602\times10^{-19})(10^{23})(2.976)}{10(8.854\times10^{-12})}}
=3.28\times10^7\ \mathrm{V/m},$$

or 0.328 MV/cm.

In the abrupt model the charge density is $-qN_A$ out to a depth $W$ and zero beyond. Two integrations give $F_s=qN_AW/\varepsilon$ and $\psi_s=qN_AW^2/2\varepsilon$, so $F_sW=2\psi_s$ and

$$W=\frac{2\psi_s}{F_s}=\frac{2\times2.976\ \mathrm V}{0.328\ \mathrm{MV/cm}}\simeq181\ \mathrm{nm}.$$

Electrons occupy a much thinner layer. There $\psi\simeq\psi_s-F_sx$, so $n\simeq N_Ae^{-F_sx/V_T}$ and the sheet density is

$$N_n\simeq\int_0^\infty N_Ae^{-F_sx/V_T}dx=\frac{N_AV_T}{F_s}
=\frac{10^{17}\times0.025852}{0.328\times10^6}
=7.88\times10^9\ \mathrm{cm^{-2}} .$$

Direct numerical integration of Poisson's equation gives $7.93\times10^9\ \mathrm{cm^{-2}}$. The field weakens away from the surface, so the potential falls a little more slowly than assumed and the layer holds slightly more electrons.

The same integration gives a depletion charge equivalent to 180.6 nm of doping, against 181.4 nm from the formula. Gauss's law explains the difference: $\varepsilon F_s/q$ counts acceptors and electrons together, and the electrons account for $N_n/N_A\simeq0.8$ nm.

The ratio of electron to depletion charge is

$$\frac{N_n}{N_AW}\simeq\frac{V_T}{F_sW}=\frac{V_T}{2\psi_s}\simeq0.4\,\% .$$

Strong inversion therefore marks equality of two densities at one point, while nearly all the charge still belongs to the acceptors.

To find where the charges become equal, let $U=2\phi_F/V_T=115.13$ and $\delta=u_s-U$. Dropping the negligible terms in $e^{-u}$ and $n_0u$, and using $n_0e^{u_s}=N_Ae^\delta$, gives

$$F_s^2\simeq\frac{2qN_AV_T}{\varepsilon}\left(u_s-1+e^\delta\right).$$

Without $e^\delta$ this is the contribution of the acceptors alone. Equal charges mean that the total field is twice the depletion field, hence its square is four times as large:

$$u_s-1+e^\delta\simeq4(u_s-1)
\quad\Rightarrow\quad
\delta\simeq\ln[3(u_s-1)]\simeq\ln[3(U-1)] .$$

The last step replaces $u_s$ by $U$ inside a slowly varying logarithm. The extra bending is

$$V_T\delta\simeq0.025852\ln342.4=0.151\ \mathrm V .$$

Numerical integration of the same classical model gives 0.152 V, so in that model the charges are equal at $\psi_s=3.13$ V. This is a low estimate for a real layer. The classical surface density has by then reached about $3.6\times10^{19}\ \mathrm{cm^{-3}}$, above the effective density of the conduction band found in (c), but Fermi–Dirac statistics add only about 8 mV. Confinement, also left out here, matters more than at strong inversion because the field is about twice as large. A self-consistent Schrödinger–Poisson treatment raises the extra bending to about 0.26 V for a hard wall and 0.24 V for an oxide barrier of roughly 2.7 eV. In that confined layer the Fermi level still lies about $2k_BT$ below the lowest level. The electron charge still rises much faster with bending than the depletion charge does, so a large increase in gate charge needs comparatively little extra bending. This is why $2\phi_F$ is a useful marker, even though the surface potential does not stop there.

### (c) What the ideal model leaves out

**Degeneracy.** Let $\eta_e$ be the Fermi level measured upward from the conduction-band edge at the surface, and $\eta_h$ the valence-band edge in the bulk measured upward from the Fermi level, both in units of $k_BT$. The surface conduction edge is lowered by $q\psi_s$, so adding the energy intervals across the gap $E_g$ gives

$$q\psi_s=E_g+k_BT(\eta_e+\eta_h).$$

For a parabolic band with effective density $N$, expand the occupation at energy $yk_BT$ from the edge:

$$\frac1{e^{y-\eta}+1}=e^{\eta-y}-e^{2(\eta-y)}+\dots$$

Weighted by the density of states, proportional to $\sqrt y$, the second term integrates to a factor $2^{-3/2}$ relative to the first. Hence

$$\frac nN\simeq e^\eta-\frac{e^{2\eta}}{\sqrt8}
\quad\Rightarrow\quad
\eta\simeq\ln\frac nN+\frac{n}{\sqrt8N}.$$

The logarithms reproduce $2\phi_F$, because $n_i^2=N_cN_ve^{-E_g/k_BT}$. The remaining terms add

$$\Delta\psi=\frac{V_TN_A}{\sqrt8}\left(\frac1{N_c}+\frac1{N_v}\right).$$

The given masses yield $N_c=1.83\times10^{19}$ and $N_v=2.51\times10^{19}\ \mathrm{cm^{-3}}$, so $\Delta\psi=0.086$ mV. Integrating the Fermi–Dirac occupation over both bands gives $\psi_s=2.9764$ V, against 2.9763 V from the logarithm. This tests the statistics, not the value of $n_i$: the gap used, 3.254 eV, was chosen to reproduce the given $n_i$.

**Confinement.** Model the surface as a hard wall at $x=0$ with electron potential energy $qF_sx$. For mass $m$ along the normal,

$$-\frac{\hbar^2}{2m}\varphi''+qF_sx\varphi=E\varphi .$$

With $\ell=(\hbar^2/2mqF_s)^{1/3}$, the solution that decays inward is $\varphi=\mathrm{Ai}(x/\ell-E/qF_s\ell)$. It must vanish at the wall. If $a_j<0$ are the zeros of $\mathrm{Ai}$, then

$$E_j=|a_j|qF_s\ell=|a_j|\left(\frac{\hbar^2q^2F_s^2}{2m}\right)^{1/3}.$$

The lowest level is 117 meV above the band edge at the wall, several times $k_BT$. The classical and quantum sheet densities share the same factor for motion in the plane. Their ratio is therefore $Z_c/Z_q$, where

$$Z_c=\int_0^\infty dx\int_{-\infty}^{\infty}\frac{dp}{2\pi\hbar}e^{-(p^2/2m+qF_sx)/k_BT}
=\frac{V_T}{F_s}\sqrt{\frac{mk_BT}{2\pi\hbar^2}},$$

$$Z_q=\sum_je^{-E_j/k_BT}.$$

The ratio is 9.26. At fixed field, the sheet density is proportional to $e^{\psi_s/V_T}$. Recovering the classical sheet density thus takes an additional $V_T\ln9.26\simeq58$ mV. This is much larger than the degeneracy correction. Letting the well adjust self-consistently leaves the value at 58 mV, but it depends on the wall and the crystal face. A finite oxide barrier of roughly 2.7 eV lets the wave function leak in and lowers it to about 50 mV. On the $(11\bar20)$ and $(1\bar100)$ faces, where the valleys have different normal masses, the hard-wall value is about 51 mV.

**Breakdown and tunnelling.** The surface field is about 11% of the rough breakdown field. At strong inversion the whole bending, 2.98 eV, is smaller than the gap, 3.25 eV. The surface conduction edge therefore still lies above the bulk valence edge, no valence state shares its energy with a conduction state, and elastic interband tunnelling is excluded. To see how weak it would be if the surface field extended far enough for the bands to overlap, take a triangular barrier of length $E_g/qF_s$ and mass $m$. The exponent is

$$\frac2\hbar\int_0^{E_g/qF_s}\sqrt{2m(E_g-qF_sx)}\,dx
=\frac{4\sqrt{2m}\,E_g^{3/2}}{3\hbar qF_s}\simeq702 .$$

The number is rough, because it uses the electron mass across the whole gap, where the decay also depends on the valence band; a two-band decay with the reduced mass gives about 360. The gap of 4H-SiC is also indirect, so the process needs a phonon. An exponent of several hundred still makes interband tunnelling negligible. Tunnelling through defects is not included.

**Supply of electrons.** For a midgap centre with equal electron and hole lifetimes $\tau$, the net generation rate is

$$G=\frac{n_i^2-np}{\tau(n+p+2n_i)}\le\frac{n_i}{2\tau},$$

because the numerator is at most $n_i^2$ and the denominator at least $2n_i\tau$. Holding the width at its strong-inversion value, the filling time is at least

$$\frac{N_n}{n_iW/2\tau}
=\frac{2(10^{-6})(7.93\times10^9)}{(10^{-8})(1.806\times10^{-5})}\ \mathrm s
\simeq3\times10^9\ \text{years}.$$

Bulk generation in the dark cannot establish the assumed equilibrium. An n-type source next to the channel can. Without a source, light or sufficient surface generation, the surface goes into deep depletion: $\psi_s$ may pass 2.98 V without an inversion layer.

### Real surfaces and bias instability

A doping of $10^{17}\ \mathrm{cm^{-3}}$ is a reasonable order of magnitude for a 4H-SiC channel region, and the gap of 3.254 eV implied by the given $n_i$ is close to that of the real material. The assumption that fails most clearly is full ionization in the bulk, since aluminium acceptors are deep. The first variation puts the resulting shift at 49 or 97 mV downward, depending on the criterion. Confinement acts in the opposite direction. The value 2.98 V is the answer of the ideal model. These shifts, taken one at a time, span 2.88 to 3.03 V, so for a real device it supports no more than "about 3 V".

The surface potential must also be kept apart from the gate threshold voltage. Let $C_{ox}$ be the oxide capacitance per area, $Q_{it}$ the signed trapped charge per area at the interface, and $V_{FB}$ the flat-band voltage without that charge. The gate charge balances $-\varepsilon F_s+Q_{it}$, so

$$V_G=V_{FB}+\psi_s+\frac{\varepsilon F_s-Q_{it}}{C_{ox}} .$$

Trapped electrons have $Q_{it}<0$ and raise the gate voltage needed. They leave $2\phi_F$ unchanged, because $p_0$ and $n_0$ belong to the bulk.

The large value of $\psi_s$ matters here. At flat band the Fermi level lies $k_BT\ln(N_v/N_A)\simeq0.14$ eV above the valence edge. At strong inversion it lies $k_BT\ln(N_c/N_A)\simeq0.13$ eV below the surface conduction edge. It has crossed almost the whole gap, and the equilibrium occupation of traps throughout that range has changed. Traps that exchange charge slowly can then make the threshold depend on bias history, with the bulk criterion fixed.

## Variation 1: partly ionized acceptors

*Keep $T$, $N_A$ and $n_i$, but place the acceptor level at a rough $E_A=0.20$ eV above the valence band, with degeneracy factor 4. Find the strong-inversion potential.*

Measure $E_F$ from the bulk valence edge. The ratio of neutral to ionized acceptors is $4e^{(E_A-E_F)/k_BT}$, while $p_0=N_ve^{-E_F/k_BT}$. Eliminating $E_F$ makes this ratio $p_0/K$, with

$$K=\frac{N_v}{4}e^{-E_A/k_BT}\simeq2.74\times10^{15}\ \mathrm{cm^{-3}}.$$

Neglecting $n_0$, neutrality gives

$$p_0=\frac{N_A}{1+p_0/K}
\quad\Rightarrow\quad p_0^2+Kp_0-KN_A=0,$$

$$p_0=\frac{-K+\sqrt{K^2+4KN_A}}2=1.52\times10^{16}\ \mathrm{cm^{-3}}.$$

Only 15% of the bulk acceptors are ionized. At the bent surface the acceptor level lies far below the Fermi level, and the neutral fraction is about $4\times10^{-49}$. The fixed charge density there is still $-qN_A$.

The two densities $p_0$ and $N_A$ now differ, so the criterion must be named. With $n_0=n_i^2/p_0$,

$$n_s=N_A:\quad\psi_s=V_T\ln\frac{N_Ap_0}{n_i^2}=2.93\ \mathrm V,$$

$$n_s=p_0:\quad\psi_s=2V_T\ln\frac{p_0}{n_i}=2.88\ \mathrm V.$$

The shifts from the ideal result are $-49$ and $-97$ mV; the second is twice the first because $p_0$ enters squared. The first criterion compares electrons with the fixed charge actually present at the surface, so it retains the electrostatic meaning used in (b). For these parameters its shift nearly offsets the 58 mV from confinement, but the two have different origins and need not cancel elsewhere.

## Variation 2: operation at 450 K

*Return to full ionization and the same $N_A$. Let the gap fall by a rough 0.33 meV/K, with fixed band masses. Find $\psi_s$ at 450 K.*

Each effective density varies as $T^{3/2}$, so $n_i=\sqrt{N_cN_v}\,e^{-E_g/2k_BT}$ gives

$$\frac{n_i(450)}{n_i(300)}=1.5^{3/2}
\exp\left[\frac{E_g(300)}{2k_B(300\ \mathrm K)}-\frac{E_g(450)}{2k_B(450\ \mathrm K)}\right].$$

The gap falls from 3.254 to about 3.204 eV, and $n_i$ rises to $45\ \mathrm{cm^{-3}}$. With $V_T=0.03878$ V,

$$\psi_s=2(0.03878)\ln\frac{10^{17}}{45}\simeq2.74\ \mathrm V .$$

The thermal voltage has increased by half, yet the answer has dropped by 0.24 V. Substituting for $n_i$ shows why:

$$\psi_s=\frac{E_g}{q}-V_T\ln\frac{N_cN_v}{N_A^2}.$$

The narrower gap removes 0.05 V. The subtracted logarithmic term grows from 0.28 to 0.46 V and removes the rest. At fixed doping, heating moves the Fermi level away from both relevant band edges, so less bending is needed. With the deep acceptors of Variation 1 the ionized fraction rises from 15% to 55% on heating, and the drop is 0.21 V for $n_s=N_A$ or 0.18 V for $n_s=p_0$. Among the shifts of the strong-inversion potential estimated here this is the largest, and a quoted strong-inversion potential should state its temperature. The numerical output below gives the values to more digits.

## Values computed for the example and the checks

```
Temperature: 300 K
Acceptor density N_A: 1.0e+17 cm^-3
Intrinsic density n_i: 1.0e-08 cm^-3
Thermal voltage: 0.025852 V
ln(N_A/n_i): 57.5646
Bulk Fermi potential phi_F: 1.4882 V
Strong-inversion potential 2 phi_F: 2.9763 V
Same from Fermi-Dirac band integrals: 2.9764 V
Bulk electron density: 1.00e-33 cm^-3
Relative hole excess over N_A: 1.0e-50
Drop of potential if n_i doubles: 35.8 mV
Relative permittivity (rough): 10.0
Electron masses in plane (rough): 0.58, 0.31 m_e
Electron mass along surface normal (rough): 0.33 m_e
Number of electron valleys: 3
Hole density-of-states mass (rough): 1.0 m_e
Conduction-band effective density: 1.83e+19 cm^-3
Valence-band effective density: 2.51e+19 cm^-3
Gap implied by n_i and masses: 3.254 eV
Surface field in SiC: 0.328 MV/cm
Depletion width, Poisson: 180.6 nm
Depletion width, simple formula: 181.4 nm
Electron sheet density, Poisson: 7.93e+09 cm^-2
Electron sheet density, simple formula: 7.88e+09 cm^-2
Electron/depletion charge ratio: 0.44 %
Potential when the two charges are equal: 3.128 V
Extra bending for equal charges, Poisson: 151.9 mV
Extra bending for equal charges, formula: 150.9 mV
Degeneracy shift: +0.086 mV
Acceptor level above valence band (rough): 0.20 eV
Bulk holes with partial ionization: 1.52e+16 cm^-3
Ionized fraction in bulk: 15.2 %
Neutral acceptor fraction at surface: 3.7e-49
Partial ionization, n_s = N_A: 2.928 V
Shift for n_s = N_A: -48.6 mV
Partial ionization, n_s = p0: 2.879 V
Shift for n_s = p0: -97.3 mV
Lowest confined level above band edge: 116.7 meV
Classical/confined sheet density: 9.26
Confinement shift at equal sheet density: +57.6 mV
Hot operating temperature: 450 K
Gap slope (rough): -0.33 meV/K
Intrinsic density when hot: 4.49e+01 cm^-3
Strong-inversion potential when hot: 2.741 V
Breakdown field of SiC (rough): 3.0 MV/cm
Surface field/breakdown field: 0.109
Interband tunnelling exponent: 702
Generation lifetime (rough): 1.0 microseconds
Filling time by bulk generation: 2.8e+09 years
```
